# The Fujita–Gosting line for the apparent diffusivity in ternary diffusion, part 2

Two solutes with concentrations $C=(C_1,C_2)^T$ diffuse freely along the vertical coordinate $x$ from an initial step $\Delta C$ at $x=0$, centred on a mean $\bar C$ that is the same in all runs. In the volume-fixed frame the fluxes are $J=-D\,\partial C/\partial x$, and
$$\frac{\partial C}{\partial t}=D\,\frac{\partial^2 C}{\partial x^2},\tag{1}$$
where $D$ is a constant real $2\times2$ matrix with positive eigenvalues. If these coincide at $\lambda$, then $D=\lambda\mathbf 1+N$ with $N^2=0$.

The refractive index is $n=\bar n+R^T(C-\bar C)$, with increments $R=(R_1,R_2)^T$. Its total step is $\Delta n=R^T\Delta C$, and $\alpha_1=R_1\Delta C_1/\Delta n$ is the fraction due to solute 1. The apparent diffusivity $D_A$ is defined by
$$H=\frac{\sqrt{4\pi t}}{\Delta n}\left.\frac{\partial n}{\partial x}\right|_{x=0},\qquad D_A=\frac1{H^2}.\tag{3}$$

The theorem states that
$$H=I+S\alpha_1,\tag{4}$$
$$I=\frac{D_{11}+s-(R_1/R_2)D_{12}}{s\tau},\tag{5}$$
$$S=\frac{D_{22}-D_{11}+(R_1/R_2)D_{12}-(R_2/R_1)D_{21}}{s\tau},\tag{6}$$
where
$$s=\sqrt{\det D},\qquad \tau=\sqrt{\operatorname{tr}D+2s}.\tag{7}$$
At $\alpha_1=1$,
$$I+S=\frac{D_{22}+s-(R_2/R_1)D_{21}}{s\tau}.\tag{14}$$

With $M=D^{-1/2}$, $R^TM=(R_1(I+S),R_2I)$. The concentration gradient $g=\partial C/\partial x$ is
$$g(x,t)=\frac1{2\pi}\int_{-\infty}^{\infty}e^{ikx}\exp(-Dk^2t)\,dk\,\Delta C,\tag{11}$$
its transform is $\hat g=\exp(-Dk^2t)\Delta C$, and $g(0,t)=M\Delta C/\sqrt{4\pi t}$.

An experiment may record the largest gradient instead of the central one. The proof below is that of the following statement.

**Proposition 2.** Let
$$K=\frac{R^TD^{-3/2}\Delta C}{\Delta n}.\tag{15}$$
If $H>0$ and $K>0$, the largest value of $n'/\Delta n$ lies at the centre, where $n'=\partial n/\partial x$. If $K<0$, the centre is a local minimum of $n'/\Delta n$.

**Proof.** At $x=0$, $g$ varies as $t^{-1/2}$, so $\partial g/\partial t=-g/(2t)$. Since also $\partial g/\partial t=D\,\partial^2g/\partial x^2$,
$$\left.\frac{\partial^2g}{\partial x^2}\right|_0=-\frac{D^{-1}g(0,t)}{2t}=-\frac{D^{-3/2}\Delta C}{2t\sqrt{4\pi t}}.$$
Thus the curvature of $n'/\Delta n$ at the centre has the sign of $-K$. This proves the last statement.

For distinct eigenvalues, $f=n'/\Delta n$ is a sum of two Gaussians. With $u=x^2$,
$$f=Pe^{-au}+Qe^{-bu},\qquad a>b>0,$$
where $P$ and $Q$ here denote the two amplitudes. Its derivative is
$$\frac{df}{du}=-e^{-au}\left[aP+bQe^{(a-b)u}\right].$$
The bracket is monotonic in $u$ and changes sign at most once. It is positive at $u=0$ when $K>0$. If it stays positive, $f$ falls steadily from the centre. If it turns negative, $f$ first falls and then rises towards its limit zero, so it is negative on the rising part. Since $f(0)>0$, the centre has the largest value in both cases.

For a double eigenvalue, $f=(P+Qu)e^{-au}$, because a function of $\lambda\mathbf 1+N$ with $N^2=0$ contains the function and its first derivative. The derivative of $f$ is $e^{-au}$ times a linear function of $u$, and the same argument applies. $\square$

The row needed in (15) is $R^TM$ times $D^{-1}$. Since $R^TM=(R_1(I+S),R_2I)$ and $D^{-1}$ is the adjugate of $D$ divided by $s^2$, the values of $K$ at $\alpha_1=0$ and 1 are
$$K_0=\frac{ID_{11}-(R_1/R_2)(I+S)D_{12}}{s^2},\tag{16}$$
$$K_1=\frac{(I+S)D_{22}-(R_2/R_1)ID_{21}}{s^2}.\tag{17}$$
$K$ is linear in $\alpha_1$ and vanishes at $\alpha^*=K_0/(K_0-K_1)$ if $K_0\neq K_1$.

### Proposition 3: two departures from the ideal run

*Concentration-dependent diffusion.* Let $D$ depend on $C$, so that $\partial_tC=\partial_x[D(C)\partial_xC]$. If $C(x,t)$ is a solution, $C(-x,t)$ is also one, and its step is $-\Delta C$ about the same mean. Reflection reverses both the central gradient and $\Delta n$, so $H$ is unchanged. Thus $H$ is even in the size of the step. If it has a Taylor expansion in that size, its first correction is quadratic. This argument needs a fixed mean $\bar C$: a mean that moves with $\alpha_1$ changes $D$, and in general $I$ and $S$, already at first order in the displacement.

For constant $D$, a quadratic term in the refractive index also drops out. The deviation $C-\bar C$ is odd in $x$ and vanishes at the centre, so the derivative of the quadratic term is zero there. Its values at the two ends are equal, so $\Delta n$ is unchanged.

*A boundary that starts with finite width.* Let the initial gradient be a Gaussian of variance $\sigma^2$. Its transform is $\Delta C\,e^{-\sigma^2k^2/2}$, and at time $t$
$$\hat g=\exp\!\left[-\left(Dt+\frac{\sigma^2}{2}\mathbf 1\right)k^2\right]\Delta C.$$
The theorem therefore holds with $D$ replaced by $D+\eta\mathbf 1$, where $\eta=\sigma^2/(2t)$. If $\sigma$ and $t$ are the same in all runs, the line remains straight but is displaced. Since $(\lambda+\eta)^{-1/2}=\lambda^{-1/2}-\tfrac12\eta\lambda^{-3/2}+\dots$, the displacement is
$$\delta H=-\tfrac12\eta K\tag{18}$$
to leading order. It decays as $1/t$, which permits extrapolation when $\sigma$ is the same unknown constant throughout a run.

### A diffusion matrix for HCl and NaCl in water

Let HCl be solute 1 and NaCl solute 2. Their cations have concentrations $c_1,c_2$, and chloride has $c_3=c_1+c_2$ by electroneutrality. The ion diffusivities are $d_1,d_2,d_3$. In the ideal dilute Nernst–Planck model,
$$J_i=-d_i(c_i'+c_i\psi)\quad(i=1,2),\qquad J_3=-d_3(c_3'-c_3\psi),$$
where a prime means $\partial/\partial x$ and $\psi$ is the potential gradient times the elementary charge over $k_BT$. The solution is taken as dilute enough to ignore the difference between the solvent-fixed and volume-fixed frames.

No current flows, so $J_1+J_2-J_3=0$. Insert $c_3'=c_1'+c_2'$ and solve for the field:
$$\psi=-\frac{(d_1-d_3)c_1'+(d_2-d_3)c_2'}{\Sigma},\qquad \Sigma=d_1c_1+d_2c_2+d_3c_3.$$
Substitution in $J_i$ and comparison with $J=-DC'$ give
$$D_{ij}=d_i\delta_{ij}-\frac{c_id_i(d_j-d_3)}{\Sigma}.\tag{19}$$

Take rough ion diffusivities of 9.3 for H$^+$, 1.3 for Na$^+$ and 2.0 for Cl$^-$, in units of $10^{-9}\,\mathrm{m^2/s}$. These units are used for all diffusivities below. The mean concentrations are 0.1 mol/L for each solute, so
$$\Sigma=0.93+0.13+0.40=1.46$$
in the corresponding product unit. Then
$$D_{11}=9.3-\frac{0.93\times7.3}{1.46}=4.65,\qquad D_{12}=\frac{0.93\times0.7}{1.46}=0.4459,$$
$$D_{21}=-\frac{0.13\times7.3}{1.46}=-0.65,\qquad D_{22}=1.3+\frac{0.13\times0.7}{1.46}=1.3623.$$
The eigenvalues are 4.559 and 1.453, both positive. The negative $D_{21}$ has a direct cause in this model. Fast protons running down an HCl gradient set up a field that holds them back, and the same field drives sodium ions up the HCl gradient.

### The line in numbers

Extra digits are kept here so that the arithmetic can be followed. The inputs justify at most two figures. With rough increments $R_1=0.008$ and $R_2=0.010$ L/mol, $R_1/R_2=0.8$ and $R_2/R_1=1.25$. Equation (7) gives $s=2.5738$ and $\tau=\sqrt{6.0123+5.1476}=3.3407$, hence $s\tau=8.598$. Then
$$I=\frac{4.65+2.5738-0.3567}{8.598}=0.7987,$$
$$S=\frac{1.3623-4.65+0.3567+0.8125}{8.598}=-0.2464,$$
in units of $(10^{-9}\,\mathrm{m^2/s})^{-1/2}$. In other units, $I=252.6$ and $S=-77.9\ \mathrm{s^{1/2}/cm}$.

For an index step of $5\times10^{-4}$ at 1000 s, the results are as follows.

| $\alpha_1$ | $\Delta C_1,\ \Delta C_2$ (mol/L) | $H$ | $D_A$ | $n'(0)$ (1/m) |
|---|---|---|---|---|
| 0 | 0, 0.0500 | 0.7987 | 1.568 | 0.1126 |
| 0.5 | 0.03125, 0.0250 | 0.6755 | 2.192 | 0.0953 |
| 1 | 0.0625, 0 | 0.5523 | 3.279 | 0.0779 |

The middle value of $H$ is the mean of the outer two. The mean of the outer two diffusivities is 2.423, which is 11 % above the correct 2.192. At $\alpha_1=1$, $D_A=3.28$ lies well below $D_{11}=4.65$. In (14), the explicit $D_{21}$ term is $1.25\times0.65/8.598=0.0945$. Since $D_{21}$ also enters $s$ and $\tau$, its net effect is a little smaller: with $D_{21}=0$, $H$ would be $1/\sqrt{4.65}=0.4637$, lower by 0.0885. Sodium chloride driven up the HCl gradient steepens the index profile at the centre.

For the position of the maximum, the common factor $s^2$ cancels from $\alpha^*$. The numerators of (16) and (17) are
$$0.7987\times4.65-0.8\times0.5523\times0.4459=3.517,$$
$$0.5523\times1.3623+1.25\times0.7987\times0.65=1.401,$$
so $\alpha^*=3.517/(3.517-1.401)=1.662$. All three runs in the table lie safely below this value. In profiles computed from (11), the maximum was at $x=0$ for $\alpha_1=\alpha^*-0.1$ and at a distance of 1.36 mm from the centre for $\alpha_1=\alpha^*+0.1$. The central gradient still follows the line beyond $\alpha^*$, but the maximum gradient does not.

### Tests by other routes

The theorem was tested against numerical Fourier integrals of matrix exponentials, which do not use a matrix square root. In dimensionless units with $t=0.8$, the matrices were
$$\begin{pmatrix}1.2&0.3\\0.2&0.7\end{pmatrix},\quad
\begin{pmatrix}2&1\\-0.25&1\end{pmatrix},\quad
\begin{pmatrix}0.9&-0.4\\-0.3&3\end{pmatrix},$$
with increments $(1,2.5)$, $(0.7,1.1)$ and $(1.3,-0.6)$. The second matrix is not diagonalizable. For $\alpha_1=-0.6$, 0, 0.35, 1 and 1.7, the largest absolute difference in $H$ was $1.0\times10^{-13}$.

A second test solved the nonlinear ion equations in time for the HCl–NaCl case, on 800 cells spanning 40 mm. With one tenth of the tabulated steps, at $\alpha_1=0$ and 1, $H$ agreed with the line within 0.0104 % of its value.

With the full steps, the differences from the line were 0.008 %, 0.010 % and −0.013 % at $\alpha_1=0$, 0.5 and 1. These values are not converged in the mesh. The grid error of 800 cells raises them by 0.005 to 0.011 percentage points, as much as the values themselves. Without it the effects of a varying $D$ are about −0.003 %, +0.002 % and −0.019 %, so even the sign at $\alpha_1=0$ changes. The quadratic law can be tested by subtracting the result of the one-tenth step, which largely removes the common grid error. At $\alpha_1=1$, the change for the full step divided by that for the half step was 4.16 on this grid, and is 4.18 in the limit of a fine grid. A quadratic law predicts $(1-0.01)/(0.25-0.01)=4.13$, and a linear law $(1-0.1)/(0.5-0.1)=2.25$.

### The model beside a real solution

The ion diffusivities and optical increments are rough values for water near room temperature. The concentrations, starting width and time are round choices. The assumption that moves the result most, among those sized here, is ideality. Let every ion have the activity coefficient
$$\ln\gamma=-\frac{A_\gamma\sqrt w}{1+\sqrt w},\qquad h=\frac{d\ln\gamma}{dw}=-\frac{A_\gamma}{2\sqrt w(1+\sqrt w)^2},$$
where $w=c_1+c_2$ is the ionic strength. Each $c_i'$ in the ion fluxes becomes $c_i'+hc_iw'$. The replaced gradients still satisfy the relation used for chloride, because $c_3=c_1+c_2$. Hence $D$ is multiplied on the right by $\mathbf 1+h\,c\,(1,1)$, where $c=(c_1,c_2)^T$. At 298.15 K with a rough relative permittivity of 78, $A_\gamma=1.185\ (\mathrm{L/mol})^{1/2}$. With $w=0.2$ mol/L, the line becomes $I=0.853$, $S=-0.263$. $H$ rises by about 7 % and $D_A$ falls by about 12 %. This activity law is itself rough at such a concentration: adding the linear term $0.3A_\gamma w$ to $\ln\gamma$, as in the Davies equation, reduces the rise of $H$ to about 3 %. Changes of ion mobility with concentration are left out. The line stays straight, but its coefficients should be measured when better accuracy is needed.

The other effects sized are smaller. A starting width $\sigma=0.2$ mm gives $\eta=0.02$ and lowers $H$ by 0.66 %, 0.54 % and 0.38 % at the three compositions. Equation (18) predicts the trend: at $\alpha_1=0$, $K_0=3.517/6.624=0.531$ and $\tfrac12\eta K_0/I=0.66$ %. A temperature error of 1 K, with a rough common rise of all entries of $D$ by 2 % per kelvin, changes $H$ by 1 %. The cell ends are 20 mm from the centre. In the solution for an unbounded cell, the faster mode has changed there by only $3.5\times10^{-11}$ of half its initial step.

Convection would invalidate (1) altogether. With the denser solution below and rough density increments of 0.018 and 0.041 kg/mol, both diffusion modes contribute to the density step with the stabilizing sign at $\alpha_1=0$ and 1. The smaller contributions are 3.4 % and 44.7 % of the step. At fixed $\Delta n$ these contributions are linear in $\alpha_1$, so they keep that sign between the two ends. The undisturbed profiles therefore contain no density inversion there. This is a statement about the model profiles and does not exclude disturbances made while the boundary is formed. The margin at $\alpha_1=0$ is narrow: with the first activity law above, the share of 3.4 % falls to about 0.9 %. For a real solution the sign there should be checked with measured coefficients.

## Computed values

```
Rough ion D: H+ 9.3, Na+ 1.3, Cl- 2.0 1e-9 m^2/s
Mean HCl, NaCl: 0.1, 0.1 mol/L
Rough R1, R2: 0.008, 0.010 L/mol
Index step: 5.0e-04; time: 1000 s
D11, D12: 4.6500, 0.4459 1e-9 m^2/s
D21, D22: -0.6500, 1.3623 1e-9 m^2/s
Eigenvalues: 4.5593, 1.4530 1e-9 m^2/s
s = sqrt(det D): 2.5738 1e-9 m^2/s
tau: 3.3407 (1e-9 m^2/s)^1/2
Intercept I: 0.7987 (1e-9 m^2/s)^-1/2 = 252.6 s^1/2/cm
Slope S: -0.2464 (1e-9 m^2/s)^-1/2 = -77.9 s^1/2/cm
alpha1=0.0: dC1, dC2 = 0.00000, 0.05000 mol/L
  1/sqrt(D_A) = 0.7987 (1e-9 m^2/s)^-1/2
  D_A = 1.5678 1e-9 m^2/s; n'(0) = 0.1126 1/m
  full-step ion equations: 1/sqrt(D_A) = 0.7987 (1e-9 m^2/s)^-1/2
  shift by varying D: 0.008 %
  shift by starting width: -0.658 %
alpha1=0.5: dC1, dC2 = 0.03125, 0.02500 mol/L
  1/sqrt(D_A) = 0.6755 (1e-9 m^2/s)^-1/2
  D_A = 2.1917 1e-9 m^2/s; n'(0) = 0.0953 1/m
  full-step ion equations: 1/sqrt(D_A) = 0.6755 (1e-9 m^2/s)^-1/2
  shift by varying D: 0.010 %
  shift by starting width: -0.544 %
alpha1=1.0: dC1, dC2 = 0.06250, 0.00000 mol/L
  1/sqrt(D_A) = 0.5523 (1e-9 m^2/s)^-1/2
  D_A = 3.2786 1e-9 m^2/s; n'(0) = 0.0779 1/m
  full-step ion equations: 1/sqrt(D_A) = 0.5522 (1e-9 m^2/s)^-1/2
  shift by varying D: -0.013 %
  shift by starting width: -0.380 %
Largest line error, Fourier test: 1.0e-13 (test units)
Largest small-step error, ion equations: 0.0104 %
Step-size ratio of the shift (alpha1=1): 4.16
Centre is maximum up to alpha1 = 1.662
Peak position 0.1 below, above limit: 0.00, 1.36 mm
Starting width sigma: 0.2 mm
Debye-Hueckel A: 1.185 (L/mol)^1/2 at 298.15 K, rough permittivity 78
With activity: I = 0.8529, S = -0.2626 (1e-9 m^2/s)^-1/2
Activity shift of 1/sqrt(D_A) at alpha1=0, 1: 6.79, 6.88 %
Cell half height: 20 mm; relative change at ends: 3.5e-11
Rough rise of D: 2 %/K; shift of 1/sqrt(D_A): -0.99 %/K
Rough density increments: 0.018, 0.041 kg/mol
Smallest mode share of density step, alpha1=0, 1: 0.034, 0.447
```
